# Piezoresistance of n-Type Silicon from Electron Transfer among Delta Valleys: a numerical check

```python
# Piezoresistance of n-type silicon from electron transfer among Delta valleys.
# Result under test, for fixed valley mobilities and fixed electron density:
#   pi11 = -(2/3) g Xi_u (mu_t-mu_l) / [kT (C11-C12) (2 mu_t+mu_l)]
#   pi12 = -pi11/2,   pi44 = 0
# pi: relative resistivity change per stress (tension positive, s_6 = s_xy)
# Xi_u, Xi_d: deformation potentials; C11, C12, C44: elastic constants
# mu_l, mu_t: mobility along and across a valley axis
# g = F_{-1/2}/F_{1/2}: degeneracy factor, 1 for a dilute electron gas
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar

# Rough, rounded parameters typical of silicon
XI_U, XI_D = 9.0, 1.0                  # eV
C11, C12, C44 = 166.0, 64.0, 80.0      # GPa
MU_L, MU_T = 400.0, 1900.0             # cm2/Vs
MASS_L, MASS_T = 0.92, 0.19            # free-electron masses
TEMPERATURE, DENSITY, STRESS = 300.0, 1e16, 0.1   # K, cm^-3, GPa
KB = const.k / const.e                 # eV/K
KT = KB * TEMPERATURE

STIFFNESS = np.diag([C11 - C12] * 3 + [C44] * 3)
STIFFNESS[:3, :3] += C12
VOIGT = [(0, 0), (1, 1), (2, 2), (1, 2), (0, 2), (0, 1)]
DELTA_AXES = np.eye(3)
L_AXES = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1],
                   [-1, -1, 1]]) / np.sqrt(3)

NODES = np.linspace(0.0, 9.0, 901)     # square root of energy/kT
WEIGHTS = np.full(NODES.size, NODES[1])
WEIGHTS[[0, -1]] *= 0.5


def fermi_half(eta):
    values = NODES**2 / (1 + np.exp(NODES**2 - eta))
    return 4 / np.sqrt(np.pi) * np.dot(WEIGHTS, values)


def fermi_minus_half(eta):
    values = 1 / (1 + np.exp(NODES**2 - eta))
    return 2 / np.sqrt(np.pi) * np.dot(WEIGHTS, values)


def effective_density(temp):
    """Effective density of states of all six valleys, cm^-3."""
    mass = (MASS_L * MASS_T**2) ** (1 / 3) * const.m_e
    per_m3 = 12 * (mass * const.k * temp
                   / (2 * np.pi * const.hbar**2)) ** 1.5
    return per_m3 * 1e-6


def tensor(voigt):
    out = np.zeros((3, 3))
    for value, (i, j) in zip(voigt, VOIGT):
        out[i, j] = out[j, i] = value
    return out


def valley_state(stress, axes=DELTA_AXES, density=DENSITY,
                 temp=TEMPERATURE, xi_d=XI_D, mu_l=MU_L):
    """Shifts (eV), population fractions, inverse mobility tensor."""
    strain_voigt = np.linalg.solve(STIFFNESS, stress)
    strain_voigt[3:] /= 2              # engineering to tensor shear
    strain = tensor(strain_voigt)
    shifts = np.array([xi_d * np.trace(strain) + XI_U * (a @ strain @ a)
                       for a in axes])
    reduced = shifts / (KB * temp)
    target = np.log(density / effective_density(temp))

    def excess(eta):
        return np.log(np.mean([fermi_half(eta - u) for u in reduced])) - target

    eta = brentq(excess, -35, 35, xtol=1e-14)
    filling = np.array([fermi_half(eta - u) for u in reduced])
    filling /= filling.sum()
    mobility = sum(f * (MU_T * np.eye(3) + (mu_l - MU_T) * np.outer(a, a))
                   for f, a in zip(filling, axes))
    return shifts, filling, np.linalg.inv(mobility)


def pi_matrix(**options):
    step = 1e-3                        # GPa
    rest = valley_state(np.zeros(6), **options)[2][0, 0]
    out = np.zeros((6, 6))
    for col in range(6):
        stress = np.zeros(6)
        stress[col] = step
        change = (valley_state(stress, **options)[2]
                  - valley_state(-stress, **options)[2]) / (2 * step * rest)
        out[:, col] = [change[i, j] for i, j in VOIGT]
    return out


def degeneracy_factor(density, temp):
    ratio = density / effective_density(temp)
    eta = brentq(lambda x: np.log(fermi_half(x) / ratio), -35, 35)
    return fermi_minus_half(eta) / fermi_half(eta)


def pi11_formula(density=DENSITY, temp=TEMPERATURE):
    return (-2 / 3 * degeneracy_factor(density, temp) * XI_U
            * (MU_T - MU_L) / (KB * temp * (C11 - C12) * (2 * MU_T + MU_L)))


# Whole matrix from the definition against the derived formula
for density, temp in [(1e16, 300.), (1e19, 300.), (1e20, 300.),
                      (1e16, 250.), (1e16, 400.)]:
    p11 = pi11_formula(density, temp)
    expected = np.zeros((6, 6))
    expected[:3, :3] = -p11 / 2
    expected[range(3), range(3)] = p11
    assert np.allclose(pi_matrix(density=density, temp=temp), expected,
                       rtol=0, atol=2e-5)   # finite-difference error

pi_delta = pi_matrix()
pi_111 = pi_matrix(axes=L_AXES)
# Valleys on <111> axes reverse the pattern: only shear stress acts
assert np.max(np.abs(pi_111[:3, :3])) < 1e-6
assert abs(pi_111[5, 5]) > 0.1
# Equal mobilities remove the effect; the common shift does not matter
assert np.max(np.abs(pi_matrix(mu_l=MU_T))) < 1e-6
assert np.allclose(pi_matrix(xi_d=-5.0), pi_delta, rtol=0, atol=1e-6)

# Stress along [110], current along or across it in the (001) plane
step = 1e-3
stress_110 = np.array([0.5, 0.5, 0, 0, 0, 0.5]) * step
rho_rest = valley_state(np.zeros(6))[2]
rho_change = (valley_state(stress_110)[2]
              - valley_state(-stress_110)[2]) / (2 * step * rho_rest[0, 0])
along = np.array([1, 1, 0]) / np.sqrt(2)
across = np.array([1, -1, 0]) / np.sqrt(2)
pi_110 = along @ rho_change @ along
pi_110_across = across @ rho_change @ across
assert abs(pi_110 - pi11_formula() / 4) < 2e-5
assert abs(pi_110_across - pi11_formula() / 4) < 2e-5

# Finite stress along [100]
pull = np.array([STRESS, 0, 0, 0, 0, 0])
shifts, filling, rho_pull = valley_state(pull)
rho_push = valley_state(-pull)[2]
change_pull = np.diag(rho_pull) / rho_rest[0, 0] - 1
change_push = np.diag(rho_push) / rho_rest[0, 0] - 1


# Estimate of stress-dependent valley mobilities. Acoustic scattering goes
# as sqrt(E); scattering to each other axis has the given relative strength.
PHONON = 0.05                          # eV, rough


def scattering_pi(strength, nodes=40001):
    energy = np.linspace(1e-12, 25.0, nodes)       # in units of kT
    phonon = PHONON / KT
    occupation = 1 / np.expm1(phonon)
    weight = energy**1.5 * np.exp(-energy)

    def lifetimes(shift):
        result = []
        for j in range(3):
            rate = np.sqrt(energy)
            for i in range(3):
                if i != j:
                    final = energy + shift[j] - shift[i]
                    rate = rate + strength * (
                        occupation * np.sqrt(np.maximum(final + phonon, 0))
                        + (occupation + 1)
                        * np.sqrt(np.maximum(final - phonon, 0)))
            result.append(np.sum(weight / rate) / np.sum(weight))
        return np.array(result)

    rest = lifetimes(np.zeros(3))
    mobilities = MU_T * np.ones((3, 3)) + (MU_L - MU_T) * np.eye(3)

    def resistivity(stress_x):
        shift = np.array([XI_U * stress_x / (C11 - C12) / KT, 0, 0])
        filling_j = np.exp(-shift) / np.exp(-shift).sum()
        return 1 / ((filling_j * lifetimes(shift) / rest) @ mobilities)

    h = 0.005                          # GPa
    slope = (resistivity(h) - resistivity(-h)) / (2 * h)
    return slope[:2] / resistivity(0.0)[:2]


fixed_limit = scattering_pi(0.0)
weak = scattering_pi(0.25)
strong = scattering_pi(1.0)
mesh_shift = abs(weak[0] - scattering_pi(0.25, 20001)[0])
assert abs(fixed_limit[0] - pi11_formula()) < 1e-3
for pair in (weak, strong):
    assert abs(pair[0] / pair[1] + 2) < 5e-3   # quadrature and step error
    assert abs(pair[0]) > abs(fixed_limit[0])
assert mesh_shift < 1e-3

# Estimate of shear mass change: two bands near X for the z valley.
# The sign of the coupling is chosen; only the size of pi44 is claimed.
HB2 = const.hbar**2 / const.m_e / const.e * 1e20   # eV angstrom^2
LATTICE, SHEAR_COUPLING = 5.43, 14.0               # angstrom, eV; rough
K_MIN = 0.15 * 2 * np.pi / LATTICE                 # distance from X
INV_M = 1 / MASS_T - 1
GAP = 2 * HB2 * K_MIN**2 / MASS_L


def lower_band(kx, ky, kz, shear):
    common = HB2 * (kz**2 / MASS_L + (kx**2 + ky**2) / MASS_T) / 2
    split = HB2 * K_MIN * kz / MASS_L
    mix = SHEAR_COUPLING * shear - HB2 * kx * ky * INV_M
    return np.linalg.eigvalsh([[common + split, mix],
                               [mix, common - split]])[0]


def shear_response(stress_xy):
    shear = stress_xy / (2 * C44)
    best = minimize_scalar(lambda k: lower_band(0, 0, k, shear),
                           bounds=(-1.5 * K_MIN, -0.5 * K_MIN),
                           method="bounded", options={"xatol": 1e-9})
    h, kz = 1e-3, best.x
    mixed = (lower_band(h, h, kz, shear) - lower_band(h, -h, kz, shear)
             - lower_band(-h, h, kz, shear) + lower_band(-h, -h, kz, shear))
    moved = best.fun - lower_band(0, 0, -K_MIN, 0)
    return moved, mixed / (4 * h**2 * HB2)


shear_shift, inverse_mass_xy = shear_response(STRESS)
half_shift, half_mass = shear_response(STRESS / 2)
coupling_energy = SHEAR_COUPLING * STRESS / (2 * C44)
assert abs(shear_shift / half_shift - 4) < 1e-3    # no linear shift
assert abs(inverse_mass_xy / half_mass - 2) < 1e-3
assert abs(shear_shift / (-coupling_energy**2 / GAP) - 1) < 1e-3
assert abs(inverse_mass_xy / (2 * coupling_energy * INV_M / GAP) - 1) < 1e-3
pi44_size = inverse_mass_xy / STRESS / (1 / MASS_L + 2 / MASS_T)

DONOR = 0.045                          # eV, rough donor binding energy
neutral = 2 * DENSITY / effective_density(TEMPERATURE) * np.exp(DONOR / KT)
mean_mobility = 1 / rho_rest[0, 0]
rho_ohm_cm = 1 / (const.e * DENSITY * mean_mobility)
gpa = 1e9 * 1e-30 / const.e            # eV/angstrom^3 per GPa


def show(label, value, unit="", form=".4f"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


show("Xi_u", XI_U, "eV", ".1f")
show("Xi_d", XI_D, "eV", ".1f")
print(f"C11, C12, C44: {C11:.0f}, {C12:.0f}, {C44:.0f} GPa")
print(f"mu_l, mu_t: {MU_L:.0f}, {MU_T:.0f} cm2/Vs")
print(f"m_l, m_t: {MASS_L:.2f}, {MASS_T:.2f} free-electron masses")
show("temperature", TEMPERATURE, "K", ".0f")
show("kT", KT, "eV", ".5f")
show("electron density", DENSITY, "cm^-3", ".1e")
show("effective density of states", effective_density(300.), "cm^-3", ".3e")
show("mean mobility", mean_mobility, "cm2/Vs", ".1f")
show("unstressed resistivity", rho_ohm_cm, "ohm cm")
show("pi11 formula", pi11_formula(), "1/GPa")
show("pi11 numerical", pi_delta[0, 0], "1/GPa")
show("pi12 numerical", pi_delta[0, 1], "1/GPa")
show("pi44 numerical, magnitude", abs(pi_delta[5, 5]), "1/GPa", ".1e")
show("pi11 converted", pi_delta[0, 0] / gpa, "angstrom^3/eV", ".1f")
show("pi12 converted", pi_delta[0, 1] / gpa, "angstrom^3/eV", ".1f")
show("[110] stress, current along", pi_110, "1/GPa")
show("[110] stress, current across in plane", pi_110_across, "1/GPa")
show("control <111> valleys, pi44", pi_111[5, 5], "1/GPa")
show("example stress along [100]", STRESS, "GPa", ".2f")
show("x valley shift minus mean", shifts[0] - shifts.mean(), "eV", ".5f")
show("y valley shift minus mean", shifts[1] - shifts.mean(), "eV", ".5f")
show("x-to-y valley splitting", shifts[0] - shifts[1], "eV", ".5f")
show("fraction in x valleys", filling[0])
show("fraction in y valleys", filling[1])
show("linear longitudinal change", 100 * pi_delta[0, 0] * STRESS, "%", ".2f")
show("linear transverse change", 100 * pi_delta[1, 0] * STRESS, "%", ".2f")
show("tension, longitudinal change", 100 * change_pull[0], "%", ".2f")
show("tension, transverse change", 100 * change_pull[1], "%", ".2f")
show("compression, longitudinal change", 100 * change_push[0], "%", ".2f")
show("compression, transverse change", 100 * change_push[1], "%", ".2f")
for density in (1e16, 1e19, 1e20):
    show(f"degeneracy factor g at {density:.0e} cm^-3",
         degeneracy_factor(density, 300.))
for temp in (250., 400.):
    show(f"pi11 at {temp:.0f} K", pi11_formula(temp=temp), "1/GPa")
show("donor binding energy", DONOR, "eV", ".3f")
show("neutral donors per free electron, one orbital", 100 * neutral, "%", ".2f")
show("intervalley phonon energy", PHONON, "eV", ".3f")
for name, pair in (("0.25", weak), ("1.00", strong)):
    print(f"intervalley strength {name}: pi11 {pair[0]:.4f}, "
          f"pi12 {pair[1]:.4f} 1/GPa")
show("mesh shift of pi11 at strength 0.25", mesh_shift, "1/GPa", ".1e")
show("lattice constant", LATTICE, "angstrom", ".2f")
show("valley distance from X", K_MIN, "1/angstrom")
show("shear coupling per tensor strain", SHEAR_COUPLING, "eV", ".1f")
show("two-band gap at valley", GAP, "eV")
show("z valley shift at 0.1 GPa shear", shear_shift, "eV", ".2e")
show("inverse mass xy at 0.1 GPa shear", inverse_mass_xy, "1/m_e")
show("neglected pi44, size from valley-bottom mass", pi44_size, "1/GPa")
print("done: every assertion held")
```

Output:

```
Xi_u: 9.0 eV
Xi_d: 1.0 eV
C11, C12, C44: 166, 64, 80 GPa
mu_l, mu_t: 400, 1900 cm2/Vs
m_l, m_t: 0.92, 0.19 free-electron masses
temperature: 300 K
kT: 0.02585 eV
electron density: 1.0e+16 cm^-3
effective density of states: 2.744e+19 cm^-3
mean mobility: 1400.0 cm2/Vs
unstressed resistivity: 0.4458 ohm cm
pi11 formula: -0.8125 1/GPa
pi11 numerical: -0.8125 1/GPa
pi12 numerical: 0.4063 1/GPa
pi44 numerical, magnitude: 0.0e+00 1/GPa
pi11 converted: -130.2 angstrom^3/eV
pi12 converted: 65.1 angstrom^3/eV
[110] stress, current along: -0.2031 1/GPa
[110] stress, current across in plane: -0.2031 1/GPa
control <111> valleys, pi44: -0.5180 1/GPa
example stress along [100]: 0.10 GPa
x valley shift minus mean: 0.00588 eV
y valley shift minus mean: -0.00294 eV
x-to-y valley splitting: 0.00882 eV
fraction in x valleys: 0.2622
fraction in y valleys: 0.3689
linear longitudinal change: -8.13 %
linear transverse change: 4.06 %
tension, longitudinal change: -7.08 %
tension, transverse change: 3.96 %
compression, longitudinal change: 9.32 %
compression, transverse change: -4.09 %
degeneracy factor g at 1e+16 cm^-3: 0.9999
degeneracy factor g at 1e+19 cm^-3: 0.8869
degeneracy factor g at 1e+20 cm^-3: 0.4596
pi11 at 250 K: -0.9750 1/GPa
pi11 at 400 K: -0.6094 1/GPa
donor binding energy: 0.045 eV
neutral donors per free electron, one orbital: 0.42 %
intervalley phonon energy: 0.050 eV
intervalley strength 0.25: pi11 -0.9377, pi12 0.4688 1/GPa
intervalley strength 1.00: pi11 -1.1107, pi12 0.5553 1/GPa
mesh shift of pi11 at strength 0.25: 2.3e-05 1/GPa
lattice constant: 5.43 angstrom
valley distance from X: 0.1736 1/angstrom
shear coupling per tensor strain: 14.0 eV
two-band gap at valley: 0.4990 eV
z valley shift at 0.1 GPa shear: -1.53e-04 eV
inverse mass xy at 0.1 GPa shear: 0.1495 1/m_e
neglected pi44, size from valley-bottom mass: 0.1287 1/GPa
done: every assertion held
```
